## Design of the two-element L-section

**Conventions.** Signals vary as $e^{j\omega t}$, and phasors are peak amplitudes. An impedance is $Z=R+jX$, with $X=\omega L$ for an inductor and $X=-1/(\omega C)$ for a capacitor. The resistances $R_\text{high}>R_\text{low}>0$ do not depend on frequency. An L-section consists of one series element of reactance $X_s$ and one shunt element of reactance $X_p$, both lossless, finite and nonzero. It *matches* $R_\text{high}$ to $R_\text{low}$ if, with $R_\text{high}$ connected at one port, the other port presents the impedance $R_\text{low}$.

### Problem 1: A shunt reactance lowers a resistance

A resistance $R_p$ is in parallel with a reactance $X_p$. Find the equivalent series impedance in terms of $Q=R_p/|X_p|$.

**Solution.** The parallel combination is

$$Z=\frac{jX_pR_p}{R_p+jX_p}=\frac{R_pX_p^2+jR_p^2X_p}{R_p^2+X_p^2}.$$

Dividing numerator and denominator by $X_p^2$ gives

$$Z=\frac{R_p}{1+Q^2}+jX_p\,\frac{Q^2}{1+Q^2}.$$

The series resistance is smaller than $R_p$ by the factor $1+Q^2$, and the series reactance has the sign of $X_p$. The ratio of its magnitude to the series resistance is $|X_p|Q^2/R_p=Q$, so the same $Q$ describes both forms.

### Problem 2: Where the shunt element goes

Show that the shunt element must lie across $R_\text{high}$, with the series element on the $R_\text{low}$ side.

**Solution.** Suppose instead that the series element is next to $R_\text{high}$ and the shunt element lies across the port that should present $R_\text{low}$. The admittance at that port is

$$Y=\frac{1}{jX_p}+\frac{1}{R_\text{high}+jX_s}.$$

The shunt element contributes no conductance, so

$$\operatorname{Re}Y=\frac{R_\text{high}}{R_\text{high}^2+X_s^2}<\frac{1}{R_\text{high}}<\frac{1}{R_\text{low}}.$$

A match requires $\operatorname{Re}Y=1/R_\text{low}$, which no choice of $X_s$ and $X_p$ can supply. This leaves the arrangement with the shunt element across $R_\text{high}$.

### Problem 3: The design equations

For that arrangement, find every pair $(X_s,X_p)$ that gives a match. Then show that the port at $R_\text{high}$ is matched too when $R_\text{low}$ terminates the other port.

**Solution.** Set $R_p=R_\text{high}$ in the result of Problem 1 and add the series reactance. The match condition is

$$jX_s+\frac{R_\text{high}}{1+Q^2}+jX_p\frac{Q^2}{1+Q^2}=R_\text{low},\qquad Q=\frac{R_\text{high}}{|X_p|}.$$

The real part fixes $Q$, which is positive by definition:

$$\boxed{Q=\sqrt{\frac{R_\text{high}}{R_\text{low}}-1}},\qquad \boxed{|X_p|=\frac{R_\text{high}}{Q}}.$$

The imaginary part requires $X_s$ to have the sign opposite to $X_p$ and the magnitude

$$|X_s|=\frac{R_\text{high}}{Q}\,\frac{Q^2}{1+Q^2}=\frac{QR_\text{high}}{1+Q^2},$$

and since $R_\text{high}=(1+Q^2)R_\text{low}$,

$$\boxed{|X_s|=QR_\text{low}},\qquad X_sX_p=-R_\text{low}R_\text{high}.$$

There are two solutions. The *low-pass* section has a series inductor and a shunt capacitor; the *high-pass* section has a series capacitor and a shunt inductor.

For the reverse direction, terminate the series side with $R_\text{low}$. The admittance seen by $R_\text{high}$ is

$$\frac{1}{R_\text{low}+jX_s}+\frac{1}{jX_p}
=\frac{R_\text{low}-jX_s}{R_\text{low}^2(1+Q^2)}+\frac{jX_s}{R_\text{low}R_\text{high}}
=\frac{1}{R_\text{high}}.$$

The second step uses $1/X_p=-X_s/(R_\text{low}R_\text{high})$, and the last uses $R_\text{low}^2(1+Q^2)=R_\text{low}R_\text{high}$. Both ports are matched.

### Problem 4: Voltage across the section

A voltage phasor $V_1$ is applied at the port that presents $R_\text{low}$. Find the voltage $V_2$ across $R_\text{high}$ at the match frequency.

**Solution.** The input current is $V_1/R_\text{low}$, and it flows through the series element. Hence

$$V_2=V_1-jX_s\frac{V_1}{R_\text{low}}=V_1(1\mp jQ),$$

with the upper sign for the low-pass section and the lower for the high-pass section. The magnitude is

$$|V_2|=|V_1|\sqrt{1+Q^2}=|V_1|\sqrt{R_\text{high}/R_\text{low}}.$$

It follows that $|V_2|^2/(2R_\text{high})=|V_1|^2/(2R_\text{low})$: the input power equals the power in $R_\text{high}$, as lossless elements require. The output lags the input by $\arctan Q$ in the low-pass section and leads by the same angle in the high-pass section.

### Problem 5: Away from the match frequency

Both sections are designed at $\omega_0$ with constant inductance and capacitance. Find the reflection coefficient $\Gamma=(Z-R_\text{low})/(Z+R_\text{low})$ of the impedance $Z$ presented at the low-resistance port, and the band in which $|\Gamma|\le\rho$, where $0<\rho<1$.

**Solution.** Let $x=\omega/\omega_0$. In the low-pass section the series reactance is $QR_\text{low}x$ and the shunt susceptance is $Qx/R_\text{high}$. The normalized impedance $z=Z/R_\text{low}$ is therefore

$$z=jQx+\frac{1+Q^2}{1+jQx}.$$

Inserting this into $\Gamma=(z-1)/(z+1)$ and multiplying numerator and denominator by $1+jQx$ gives

$$\Gamma=\frac{Q^2(1-x^2)}{2+Q^2(1-x^2)+2jQx}.$$

In the squared magnitude of the denominator, the terms $4Q^2(1-x^2)$ and $4Q^2x^2$ add to $4Q^2$, so

$$|\Gamma|^2=\frac{Q^4(1-x^2)^2}{4(1+Q^2)+Q^4(1-x^2)^2}.$$

For $x>0$ this vanishes at $x=1$ and nowhere else: the section matches at one frequency. The condition $|\Gamma|\le\rho$ becomes

$$|1-x^2|\le\delta,\qquad
\delta=\frac{2\rho}{\sqrt{1-\rho^2}}\frac{\sqrt{1+Q^2}}{Q^2}
=\frac{2\rho}{\sqrt{1-\rho^2}}\frac{\sqrt{R_\text{high}R_\text{low}}}{R_\text{high}-R_\text{low}}.$$

If $\delta<1$, the band edges are $x_\pm=\sqrt{1\pm\delta}$. With $m=R_\text{high}/R_\text{low}$, the last fraction is $1/(\sqrt m-1/\sqrt m)$, which falls as $m$ grows. A larger resistance ratio thus gives a narrower band at fixed $\rho$.

In the high-pass section the series reactance is $-QR_\text{low}/x$ and the shunt susceptance is $-Q/(R_\text{high}x)$. Its $z$ is the complex conjugate of the low-pass $z$ evaluated at $1/x$. Its band edges are therefore $1/x_+$ and $1/x_-$, and its width is

$$\frac{1}{x_-}-\frac{1}{x_+}=\frac{x_+-x_-}{\sqrt{1-\delta^2}},$$

larger than the low-pass width by the factor $1/\sqrt{1-\delta^2}$.

### Problem 6: Output match of a GaN HEMT

A GaN HEMT power stage at 3.5 GHz is specified to work into an optimum load of 12 Ω, purely resistive at the chosen drain reference plane. The external load is 50 Ω. Design both L-sections with ideal elements. Find the bands with $|\Gamma|\le$ 0.1, referred to the optimum load, and the signal amplitudes at the match frequency for a drain signal amplitude of 24 V.

**Solution.** The optimum load is the impedance that the network must present to the drain, so $R_\text{low}=$ 12 Ω and $R_\text{high}=$ 50 Ω. By Problem 2, the series element connects to the drain and the shunt element lies across the external load. The design equations give

- $Q=$ 1.78,
- $|X_s|=QR_\text{low}=$ 21.4 Ω,
- $|X_p|=R_\text{high}/Q=$ 28.1 Ω.

With $\omega_0=2\pi f_0$, an inductor has $L=|X|/\omega_0$ and a capacitor has $C=1/(\omega_0|X|)$. For the bands, Problem 5 gives $\delta=$ 0.130, which is below 1, so both edges exist.

| Quantity | Low-pass | High-pass |
|---|---|---|
| Series element | 0.971 nH | 2.13 pF |
| Shunt element | 1.62 pF | 1.28 nH |
| Lower band edge | 3.27 GHz | 3.29 GHz |
| Upper band edge | 3.72 GHz | 3.75 GHz |
| Bandwidth | 454 MHz | 458 MHz |

As a check on the low-pass section, the external load in parallel with its capacitor has a series resistance of 12 Ω and a series reactance of −21.4 Ω. The inductor cancels this reactance and leaves the optimum load.

At the match frequency the drain signal current has the amplitude 2 A, and the delivered power is 24 W. By Problem 4, the amplitude across the external load and the shunt element is 49.0 V. The load voltage lags the drain voltage by 60.7° in the low-pass section and leads it by the same angle in the high-pass section.

The two sections also differ at zero frequency. The series capacitor of the high-pass section blocks the drain bias from the external load. The series inductor of the low-pass section passes it, so that section needs an added blocking capacitor if the load is to carry no direct current.